# Tabor Parameter of a Micrometre Asperity and the JKR Limit: test program

```python
"""
Result under test: a smooth elastic tip with R = 1 um, w = 0.1 J/m2,
E* = 70 GPa, z0 = 0.3 nm has Tabor parameter
    mu = (R w^2 / (E*^2 z0^3))^(1/3), near 0.42,
and so lies outside the JKR limit (mu much greater than 1).
R: relative tip radius; w: adhesion work per area; E*: effective modulus;
z0: range of attraction (equilibrium gap of the surface traction law);
a: contact radius; delta: approach of the bodies (negative when stretched);
d: pull-back of the contact relative to the adhesion-free sphere.
Units inside: nm and nN, so 1 GPa = 1 nN/nm^2 and 1 J/m2 = 1 nN/nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk, ellipkm1

R, w, E, z0 = 1000.0, 0.1, 70.0, 0.3


def tabor(radius, work, modulus, reach):
    return (radius * work**2 / (modulus**2 * reach**3)) ** (1 / 3)


mu = tabor(R, w, E, z0)
assert abs(mu - 0.42) < 0.005

# ---- JKR contact, computed from its pressure distribution ----


def pressure_ds(theta, a, d):
    """Pressure times ds/dtheta at s = a sin(theta); smooth at the edge."""
    return 2 * E * a**2 * np.cos(theta)**2 / (np.pi * R) - E * d / np.pi


def load_by_quadrature(a, d):
    return quad(lambda t: 2 * np.pi * a * np.sin(t)
                * pressure_ds(t, a, d), 0, np.pi / 2)[0]


def gap_by_quadrature(r, a, d):
    """Gap from the point-load displacement kernel of a half-space."""
    def integrand(t):
        s = a * np.sin(t)
        k = ellipkm1(((r - s) / (r + s))**2)
        return 4 / (np.pi * E) * pressure_ds(t, a, d) * s / (r + s) * k
    cuts = [0, np.pi / 2]
    if r < a:
        cuts.insert(1, np.arcsin(r / a))
    u = sum(quad(integrand, p, q, limit=200)[0]
            for p, q in zip(cuts[:-1], cuts[1:]))
    return r**2 / (2 * R) - (a**2 / R - d) + u


def energy_by_quadrature(a, delta):
    d = a**2 / R - delta
    return quad(lambda t: np.pi * a * np.sin(t) * pressure_ds(t, a, d)
                * (delta - (a * np.sin(t))**2 / (2 * R)), 0, np.pi / 2)[0]


def pull_back(a):
    return np.sqrt(2 * np.pi * a * w / E)


best = minimize_scalar(lambda a: load_by_quadrature(a, pull_back(a)),
                       bounds=(1, 60), method="bounded",
                       options={"xatol": 1e-7})
a_c = (9 * np.pi * w * R**2 / (8 * E)) ** (1 / 3)
assert abs(best.x / a_c - 1) < 1e-4
assert abs(-best.fun / (1.5 * np.pi * w * R) - 1) < 1e-6
neck = pull_back(best.x) - best.x**2 / R
neck_factor = (9 * np.pi / 8) ** (2 / 3) / 3
assert abs(neck / (neck_factor * mu * z0) - 1) < 1e-3

# energy balance at fixed approach, and the closed elastic energy
for a_test in (0.8 * a_c, a_c, 1.4 * a_c):
    d_test = pull_back(a_test)
    delta = a_test**2 / R - d_test
    closed = E * (delta**2 * a_test - 2 * delta * a_test**3 / (3 * R)
                  + a_test**5 / (5 * R**2))
    assert abs(energy_by_quadrature(a_test, delta) / closed - 1) < 1e-7
    step = 1e-3 * a_test
    slope = (energy_by_quadrature(a_test + step, delta)
             - energy_by_quadrature(a_test - step, delta)) / (2 * step)
    assert abs(slope / (2 * np.pi * a_test * w) - 1) < 1e-4


def jkr_gap(x, a, radius):
    """Gap outside the contact at JKR pull-off, x = r/a."""
    return a**2 / (np.pi * radius) * (
        np.sqrt(x**2 - 1) + (x**2 + 2 / 3) * np.arccos(1 / x))


d_c = pull_back(a_c)
assert abs(gap_by_quadrature(0.5 * a_c, a_c, d_c)) < 1e-6
for x_test in (1.1, 1.5, 3.0):
    direct = gap_by_quadrature(x_test * a_c, a_c, d_c)
    assert abs(direct / jkr_gap(x_test, a_c, R) - 1) < 1e-6

reach_ratio = brentq(lambda x: jkr_gap(x, a_c, R) - z0, 1.0, 10)
R_jkr = R * (5 / mu)**3
a_jkr = (9 * np.pi * w * R_jkr**2 / (8 * E)) ** (1 / 3)
reach_jkr = brentq(lambda x: jkr_gap(x, a_jkr, R_jkr) - z0, 1.0, 10)
assert reach_ratio > 1.2 and reach_jkr < 1.03

# ---- Finite-range contact: no contact model assumed ----
# Gaps in units of z0, radii in sqrt(R z0), traction in w/z0.


def traction(h):
    return 8 / 3 * (h**-3 - h**-9)


def traction_slope(h):
    return 8 / 3 * (-3 * h**-4 + 9 * h**-10)


work_integral = quad(traction, 1, np.inf)[0]
assert abs(work_integral - 1) < 1e-8
assert abs(w * np.sqrt(R) / (E * z0**1.5) / mu**1.5 - 1) < 1e-12


def disc_displacement(r, c):
    """Displacement at r for unit traction on a disc of radius c."""
    inside = r < c
    m = np.where(inside, r / c, c / r)**2
    return 4 / np.pi * np.where(
        inside, c * ellipe(m), r * (ellipe(m) - (1 - m) * ellipk(m)))


def pull_off_loads(mu_values, rings):
    """Largest tensile load / (pi w R) for each mu, in rising order."""
    edges = np.linspace(0, 8, rings + 1)
    mid = (edges[1:] + edges[:-1]) / 2
    discs = disc_displacement(mid[:, None], edges[None, 1:])
    influence = discs.copy()
    influence[:, 1:] -= discs[:, :-1]
    ring_weight = edges[1:]**2 - edges[:-1]**2

    def solve(guess, separation, compliance):
        h = guess.copy()
        for _ in range(100):
            residual = (h - separation - mid**2 / 2
                        + compliance * influence @ traction(h))
            jacobian = (np.eye(rings) + compliance * influence
                        * traction_slope(h)[None, :])
            change = np.linalg.solve(jacobian, -residual)
            size = np.max(np.abs(change))
            h = h + change * min(1, 0.2 / max(size, 1e-30))
            if size < 1e-9:
                return h
        raise RuntimeError("contact iteration did not converge")

    current, state, peaks = 0.0, 1 + mid**2 / 2, []
    for target in mu_values:
        count = 2 + int((target - current) / 0.04)
        for value in np.linspace(current, target, count):
            state = solve(state, 1.0, value**1.5)
        current, h, separation, loads = target, state, 1.0, []
        while True:
            h = solve(h, separation, target**1.5)
            tail = 8 / 3 / h[-1]**2
            loads.append(ring_weight @ traction(h) + tail)
            if loads[-1] < 0.99 * max(loads):
                break
            separation += 0.02
        k = int(np.argmax(loads))
        peak = loads[k]
        if k > 0:
            y0, y1, y2 = loads[k - 1:k + 2]
            peak = y1 - (y0 - y2)**2 / (8 * (y0 - 2 * y1 + y2))
        peaks.append(peak)
    return peaks


mu_list = [0.0, mu, 1.0, 3.0]
peaks = pull_off_loads(mu_list, 400)
coarse = pull_off_loads([mu], 200)[0]
grid_change = abs(coarse - peaks[1])
assert abs(peaks[0] - 2) < 0.005
assert grid_change < 0.01
assert all(p > q for p, q in zip(peaks[:-1], peaks[1:]))
assert 1.45 < peaks[-1] < 1.62
assert peaks[1] - 1.5 > 10 * grid_change
assert 2 - peaks[1] > 10 * grid_change

# ---- Size of effects left out (rough inputs) ----
temperature, humidity = 298.0, 0.5
surface_tension, molar_volume = 0.072, 18e-6
kelvin_nm = 1e9 * surface_tension * molar_volume / (
    constants.R * temperature * np.log(1 / humidity))
mu_water = tabor(R, 2 * surface_tension, E, 2 * kelvin_nm)
a_zero = (9 * np.pi * w * R**2 / (2 * E)) ** (1 / 3)
assert abs(load_by_quadrature(a_zero, pull_back(a_zero))) < 1e-6
centre_pressure = (2 * E * a_zero / (np.pi * R)
                   - E * pull_back(a_zero) / (np.pi * a_zero))
hardness = 10.0
thermal = constants.k * temperature / (2 * np.pi * R * w * z0 * 1e-18)
mu_soft, mu_stiff = tabor(R, w, 0.8 * E, z0), tabor(R, w, 1.2 * E, z0)
mu_short, mu_long = tabor(R, w, E, 0.2), tabor(R, w, E, 0.5)
mu_rough = tabor(R, w / 2, E, z0)
assert max(mu_soft, mu_short, mu_water, mu_rough) < 1

unit_force = np.pi * w * R
print(f"tip radius R = {R:.0f} nm")
print(f"adhesion work w = {w:.2f} J/m2")
print(f"effective modulus E* = {E:.0f} GPa")
print(f"interaction range z0 = {z0:.2f} nm")
print(f"R w^2 = {R*w**2:.4f} nN^2/nm")
print(f"E*^2 z0^3 = {E**2*z0**3:.4f} nN^2/nm")
print(f"mu cubed = {mu**3:.5f} (no unit)")
print(f"Tabor parameter mu = {mu:.4f} (no unit)")
print(f"length mu*z0 = {mu*z0:.4f} nm")
print(f"neck factor = {neck_factor:.4f} (no unit)")
print(f"JKR neck stretch at pull-off = {neck:.4f} nm")
print(f"neck stretch / z0 = {neck/z0:.3f} (no unit)")
print(f"JKR contact radius at pull-off = {a_c:.2f} nm")
print(f"radius where JKR gap = z0: {reach_ratio*a_c:.2f} nm")
print(f"that radius / contact radius = {reach_ratio:.3f}")
print(f"ring area / contact area = {reach_ratio**2-1:.3f}")
print(f"same radius ratio at mu = 5: {reach_jkr:.4f}")
print(f"same area ratio at mu = 5: {reach_jkr**2-1:.4f}")
print(f"tip radius for mu = 5: {R_jkr*1e-6:.3f} mm")
print(f"force unit pi w R = {unit_force:.1f} nN")
print(f"JKR pull-off = {1.5*unit_force:.1f} nN")
print(f"rigid/DMT pull-off = {2*unit_force:.1f} nN")
print(f"finite-range pull-off = {peaks[1]*unit_force:.1f} nN")
for value, peak in zip(mu_list, peaks):
    print(f"pull-off/(pi w R) at mu={value:.3f}: {peak:.3f}")
print(f"grid change of example ratio = {grid_change:.5f}")
print(f"excess over JKR = {100*(peaks[1]/1.5-1):.1f} percent")
print(f"mu with E* 20 percent lower = {mu_soft:.3f}")
print(f"mu with E* 20 percent higher = {mu_stiff:.3f}")
print(f"mu with range 0.2 nm = {mu_short:.3f}")
print(f"mu with range 0.5 nm = {mu_long:.3f}")
print(f"mu with w halved by roughness = {mu_rough:.3f}")
print(f"water surface tension (rough) = {surface_tension:.3f} N/m")
print(f"Kelvin radius, 50 percent humidity = {kelvin_nm:.2f} nm")
print(f"mu for water meniscus = {mu_water:.3f}")
print(f"JKR contact radius at zero load = {a_zero:.2f} nm")
print(f"JKR centre pressure, zero load = {centre_pressure:.3f} GPa")
print(f"pressure / rough hardness 10 GPa = {centre_pressure/hardness:.3f}")
print(f"slope a/R at zero load = {a_zero/R:.4f} (no unit)")
print(f"temperature = {temperature:.0f} K")
print(f"kT / (2 pi R w z0) = {thermal:.2e} (no unit)")
print("every check passed")
```

It prints:

```
tip radius R = 1000 nm
adhesion work w = 0.10 J/m2
effective modulus E* = 70 GPa
interaction range z0 = 0.30 nm
R w^2 = 10.0000 nN^2/nm
E*^2 z0^3 = 132.3000 nN^2/nm
mu cubed = 0.07559 (no unit)
Tabor parameter mu = 0.4228 (no unit)
length mu*z0 = 0.1268 nm
neck factor = 0.7734 (no unit)
JKR neck stretch at pull-off = 0.0981 nm
neck stretch / z0 = 0.327 (no unit)
JKR contact radius at pull-off = 17.16 nm
radius where JKR gap = z0: 24.60 nm
that radius / contact radius = 1.434
ring area / contact area = 1.056
same radius ratio at mu = 5: 1.0051
same area ratio at mu = 5: 0.0103
tip radius for mu = 5: 1.654 mm
force unit pi w R = 314.2 nN
JKR pull-off = 471.2 nN
rigid/DMT pull-off = 628.3 nN
finite-range pull-off = 570.6 nN
pull-off/(pi w R) at mu=0.000: 2.000
pull-off/(pi w R) at mu=0.423: 1.816
pull-off/(pi w R) at mu=1.000: 1.671
pull-off/(pi w R) at mu=3.000: 1.551
grid change of example ratio = 0.00002
excess over JKR = 21.1 percent
mu with E* 20 percent lower = 0.491
mu with E* 20 percent higher = 0.374
mu with range 0.2 nm = 0.634
mu with range 0.5 nm = 0.254
mu with w halved by roughness = 0.266
water surface tension (rough) = 0.072 N/m
Kelvin radius, 50 percent humidity = 0.75 nm
mu for water meniscus = 0.107
JKR contact radius at zero load = 27.23 nm
JKR centre pressure, zero load = 0.809 GPa
pressure / rough hardness 10 GPa = 0.081
slope a/R at zero load = 0.0272 (no unit)
temperature = 298 K
kT / (2 pi R w z0) = 2.18e-05 (no unit)
every check passed
```
